# Fitting the Topp-Hopfield potential for sodium and predicting 3p and 4s: a numerical check

```python
"""
Topp-Hopfield one-electron model potential for sodium (Hartree atomic units).

  V(r) = V0 cos(k r) + C  for r < rc,     V(r) = -1/r  for r > rc

Result under test: continuity of value and slope at rc leaves one unknown,
x = k rc, with V0 = -1/(rc x sin x) and C = -1/rc - V0 cos x.  With 3s
required to be the lowest, nodeless s level, its energy fixes x uniquely in
0 < x < 2 pi, and the potential then predicts 3p and 4s.  Levels with nodes
reach the same energy at other x.
The 3s energy is the frozen-core Hartree-Fock value: a virtual orbital energy
of Na+.  Symbols: l angular momentum, E energy, nu = 1/sqrt(-2E), u = r R(r),
s = r/rc.  Levels come from matching a power series to a Whittaker function;
they are checked by diagonalizing a finite-difference Hamiltonian.
"""
import math
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from pyscf import gto, scf

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


# ---------- frozen-core Hartree-Fock reference levels ----------
def frozen_core_levels(smallest, ratio, n_s, n_p, check_determinants=False):
    shells = [[0, [smallest * ratio**i, 1.0]] for i in range(n_s)]
    shells += [[1, [smallest * ratio**i, 1.0]] for i in range(n_p)]
    ion = gto.M(atom="Na 0 0 0", basis={"Na": shells}, charge=1, spin=0,
                verbose=0)
    mf = scf.RHF(ion)
    mf.conv_tol = 1e-11
    e_ion = mf.kernel()
    assert mf.converged
    fock, overlap = mf.get_fock(), mf.get_ovlp()
    s_index = np.arange(n_s)
    p_index = n_s + 3 * np.arange(n_p)      # one Cartesian component of p
    levels, vectors = {}, {}
    for index, wanted in ((s_index, {"3s": 2, "4s": 3}),
                          (p_index, {"3p": 1})):
        block = np.ix_(index, index)
        energy, coeff = eigh(fock[block], overlap[block])
        for name, position in wanted.items():
            levels[name] = energy[position]
            vectors[name] = np.zeros(ion.nao)
            vectors[name][index] = coeff[:, position]
    if check_determinants:
        # virtual orbital energy = E(frozen core + one electron) - E(ion)
        core = mf.make_rdm1() / 2
        uhf = scf.UHF(ion)
        uhf._eri = mf._eri
        for name, c in vectors.items():
            dm = np.array([core + np.outer(c, c), core])
            assert abs(uhf.energy_tot(dm) - e_ion - levels[name]) < 1e-7
    return e_ion, levels


e_ion, ref = frozen_core_levels(0.003, 2.0, 27, 19, check_determinants=True)
_, ref_other = frozen_core_levels(0.0035, 2.3, 22, 16)
basis_change = max(abs(ref[n] - ref_other[n]) for n in ref)
assert basis_change < 2e-5
target = ref["3s"]


# ---------- the potential and its matched levels ----------
def parameters(x, rc):
    v0 = -1 / (rc * x * math.sin(x))
    return v0, x / rc, -1 / rc - v0 * math.cos(x)


def potential(r, x, rc):
    v0, k, c = parameters(x, rc)
    return np.where(r < rc, v0 * np.cos(k * r) + c, -1 / r)


def inner_solution(energy, x, rc, l, terms=45):
    """Value and r-derivative at rc of the regular power-series solution."""
    v0, _, c = parameters(x, rc)
    cosine = np.array([(-1)**m * x**(2 * m) / math.factorial(2 * m)
                       for m in range(terms)])
    a = np.zeros(terms)
    a[0] = 1.0
    for j in range(1, terms):
        source = (c - energy) * a[j - 1] + v0 * np.dot(cosine[:j], a[:j][::-1])
        a[j] = 2 * rc**2 * source / (2 * j * (2 * j + 2 * l + 1))
    powers = 2 * np.arange(terms) + l + 1
    return a.sum(), np.dot(powers, a) / rc


def outer_solution(energy, rc, l):
    """Value and r-derivative at rc of the decaying Coulomb solution."""
    nu = 1 / math.sqrt(-2 * energy)
    z = 2 * rc / nu
    w = float(mp.whitw(nu, l + 0.5, z))
    w_next = float(mp.whitw(nu + 1, l + 0.5, z))
    return w, ((z / 2 - nu) * w - w_next) / rc


def mismatch(inner, outer):
    return inner[1] * outer[0] - inner[0] * outer[1]


def roots(function, grid):
    values = [function(g) for g in grid]
    return [brentq(function, grid[i], grid[i + 1], xtol=1e-13)
            for i in range(len(grid) - 1) if values[i] * values[i + 1] < 0]


def fit_x(energy, rc):
    outer = outer_solution(energy, rc, 0)
    grid = np.linspace(math.pi + 0.02, 2 * math.pi - 0.05, 250)
    return roots(lambda x: mismatch(inner_solution(energy, x, rc, 0), outer),
                 grid)[0]


def matched_levels(x, rc, l):
    grid = np.linspace(-0.5, -0.045, 90)
    return roots(lambda e: mismatch(inner_solution(e, x, rc, l),
                                    outer_solution(e, rc, l)), grid)


# ---------- independent road: finite-difference diagonalization ----------
def grid_states(pot, l, count, h, r_max=80.0):
    r = h * np.arange(1, int(round(r_max / h)))
    diagonal = 1 / h**2 + pot(r) + l * (l + 1) / (2 * r**2)
    off = np.full(len(r) - 1, -0.5 / h**2)
    energy, u = eigh_tridiagonal(diagonal, off, select="i",
                                 select_range=(0, count - 1))
    return r, energy, u


def grid_levels(pot, l, count):
    coarse = grid_states(pot, l, count, 0.02)[1]
    fine = grid_states(pot, l, count, 0.01)[1]
    return (4 * fine - coarse) / 3


def node_count(u):
    big = u[np.abs(u) > 1e-5 * np.abs(u).max()]
    return int(np.sum(big[1:] * big[:-1] < 0))


results = {}
largest_difference = 0.0
for rc in (2.5, 3.0, 3.5):
    x = fit_x(target, rc)
    v0, k, c = parameters(x, rc)

    def inner_v(r):
        return v0 * math.cos(k * r) + c

    step = 1e-4
    slope = (inner_v(rc + step) - inner_v(rc - step)) / (2 * step)
    assert abs(inner_v(rc) + 1 / rc) < 1e-12
    assert abs(slope - 1 / rc**2) < 1e-7
    s_levels = matched_levels(x, rc, 0)
    p_levels = matched_levels(x, rc, 1)
    model = {"3s": s_levels[0], "4s": s_levels[1], "3p": p_levels[0]}
    s_grid = grid_levels(lambda r: potential(r, x, rc), 0, 2)
    p_grid = grid_levels(lambda r: potential(r, x, rc), 1, 1)
    differences = [s_grid[0] - target, s_grid[1] - model["4s"],
                   p_grid[0] - model["3p"]]
    largest_difference = max(largest_difference, np.abs(differences).max())
    results[rc] = (x, v0, k, c, model)
assert largest_difference < 1e-6      # remaining discretization error

rc = 3.0
x_fit, v0, k, c, model = results[rc]
r, _, u_s = grid_states(lambda q: potential(q, x_fit, rc), 0, 2, 0.01)
_, _, u_p = grid_states(lambda q: potential(q, x_fit, rc), 1, 1, 0.01)
waves = {"3s": u_s[:, 0], "3p": u_p[:, 0], "4s": u_s[:, 1]}
assert [node_count(waves[n]) for n in ("3s", "3p", "4s")] == [0, 0, 1]
inside = {n: np.sum(w[r < rc]**2) / np.sum(w**2) for n, w in waves.items()}


# ---------- uniqueness: V and levels fall with x on each side of pi ----------
def sign_function(x, s):
    return (-x - math.sin(x) * math.cos(x)
            + s * x * math.sin(x) * math.sin(x * s)
            + math.cos(x * s) * (math.sin(x) + x * math.cos(x)))


for x in (0.8, 2.4, 3.7, 4.6, 5.6):
    for s in (0.1, 0.5, 0.9):
        d = 1e-5
        dv = float(potential(s * rc, x + d, rc)
                   - potential(s * rc, x - d, rc)) / (2 * d)
        formula = sign_function(x, s) / (rc * x**2 * math.sin(x)**2)
        assert abs(dv - formula) < 1e-6 * (1 + abs(formula))
        dn = (sign_function(x, s + d) - sign_function(x, s - d)) / (2 * d)
        formula = x**2 * (s * math.sin(x) * math.cos(x * s)
                          - math.cos(x) * math.sin(x * s))
        assert abs(dn - formula) < 1e-6 * (1 + abs(formula))

radii = np.linspace(0.01, 0.98, 98) * rc
for low, high in ((0.1, math.pi - 0.02), (math.pi + 0.02, 2 * math.pi - 0.02)):
    table = np.array([potential(radii, x, rc)
                      for x in np.linspace(low, high, 300)])
    assert np.all(np.diff(table, axis=0) < 0)


def lowest_s(x):
    return grid_states(lambda q: potential(q, x, rc), 0, 1, 0.02)[1][0]


upper_x = (3.2, 3.5, 4.0, 5.0, 6.0)
upper_e = [lowest_s(x) for x in upper_x]
lower_e = [lowest_s(x) for x in (0.2, 1.0, 2.0, 3.0)]
assert np.all(np.diff(upper_e) < 0) and np.all(np.diff(lower_e) < 0)
assert upper_e[0] > target > upper_e[-1]


def ball(q):
    return np.where(q < rc, -(3 - (q / rc)**2) / (2 * rc), -1 / q)


ball_energy = grid_levels(ball, 0, 1)[0]
ball_bounds = {q: -1.5 / q + 1.5 * q**-1.5 for q in results}
assert abs(lowest_s(0.01) - ball_energy) < 1e-4
assert lower_e[0] < ball_energy + 1e-4
assert ball_energy < ball_bounds[rc]
assert all(bound < target for bound in ball_bounds.values())

# ---------- constant quantum defect estimate of 4s ----------
nu = {n: 1 / math.sqrt(-2 * e) for n, e in model.items()}
estimate_4s = -0.5 / (nu["3s"] + 1)**2
assert abs(estimate_4s / model["4s"] - 1) < 0.03

# ---------- printed numbers ----------
print("Frozen-core Hartree-Fock reference for Na")
print(f"total energy of Na+ = {e_ion:.5f} hartree")
for n in ("3s", "3p", "4s"):
    print(f"reference {n} = {ref[n]:.5f} hartree")
print(f"largest change with second basis = {basis_change:.1e} hartree")
print("Fit at rc = 3.0 bohr")
print(f"x = k rc = {x_fit:.6f} (dimensionless)")
print(f"V0 = {v0:.6f} hartree")
print(f"k = {k:.6f} 1/bohr")
print(f"C = {c:.6f} hartree")
print(f"V(0) = {v0 + c:.5f} hartree, V(rc) = {-1 / rc:.5f} hartree")
print(f"slope at rc = {1 / rc**2:.5f} hartree/bohr")
print("Uniqueness at rc = 3.0 bohr: lowest s energy against x")
for x, e in zip(upper_x, upper_e):
    print(f"x = {x:.1f}: E = {e:.4f} hartree")
print(f"charged-ball limit x -> 0: E = {ball_energy:.4f} hartree")
for q, bound in ball_bounds.items():
    print(f"oscillator upper bound, rc = {q:.1f} bohr: {bound:.4f} hartree")
print("Matching at rc = 3.0 bohr: u'/u inside and outside, 1/bohr")
for n, l in (("3s", 0), ("3p", 1), ("4s", 0)):
    a, b = inner_solution(model[n], x_fit, rc, l)
    w, dw = outer_solution(model[n], rc, l)
    assert abs(b / a - dw / w) < 1e-7
    print(f"{n}: nu = {nu[n]:.5f}, inside {b / a:.5f}, outside {dw / w:.5f}")
print("Predictions at rc = 3.0 bohr")
for n in ("3p", "4s"):
    error = model[n] - ref[n]
    print(f"{n} = {model[n]:.5f} hartree = {model[n] * HARTREE_EV:.3f} eV")
    print(f"{n} model minus reference = {error:.5f} hartree "
          f"({100 * error / abs(ref[n]):.2f} % of |reference|)")
for n in ("3p", "4s"):
    gap, gap_ref = model[n] - model["3s"], ref[n] - ref["3s"]
    print(f"3s to {n}: model {gap * HARTREE_EV:.3f} eV, "
          f"reference {gap_ref * HARTREE_EV:.3f} eV")
print(f"quantum defects: 3s {3 - nu['3s']:.4f}, 4s {4 - nu['4s']:.4f}, "
      f"3p {3 - nu['3p']:.4f}")
print(f"4s from constant defect = {estimate_4s:.5f} hartree")
for n in ("3s", "3p", "4s"):
    print(f"probability inside rc, {n} = {inside[n]:.4f}")
print("Dependence on rc (bohr; V0, C, 3p, 4s in hartree; k in 1/bohr)")
for q, (x, a, b, d, m) in results.items():
    print(f"rc {q:.1f}: V0 {a:.5f}, k {b:.5f}, C {d:.5f}, "
          f"3p {m['3p']:.5f}, 4s {m['4s']:.5f}")
print(f"largest matching-grid difference = {largest_difference:.1e} hartree")
print("no test failed")
```

Output:

```
Frozen-core Hartree-Fock reference for Na
total energy of Na+ = -161.67687 hartree
reference 3s = -0.18180 hartree
reference 3p = -0.10944 hartree
reference 4s = -0.07011 hartree
largest change with second basis = 2.8e-06 hartree
Fit at rc = 3.0 bohr
x = k rc = 3.555278 (dimensionless)
V0 = 0.233235 hartree
k = 1.185093 1/bohr
C = -0.119773 hartree
V(0) = 0.11346 hartree, V(rc) = -0.33333 hartree
slope at rc = 0.11111 hartree/bohr
Uniqueness at rc = 3.0 bohr: lowest s energy against x
x = 3.2: E = -0.1364 hartree
x = 3.5: E = -0.1777 hartree
x = 4.0: E = -0.2015 hartree
x = 5.0: E = -0.2237 hartree
x = 6.0: E = -0.3360 hartree
charged-ball limit x -> 0: E = -0.2370 hartree
oscillator upper bound, rc = 2.5 bohr: -0.2205 hartree
oscillator upper bound, rc = 3.0 bohr: -0.2113 hartree
oscillator upper bound, rc = 3.5 bohr: -0.1995 hartree
Matching at rc = 3.0 bohr: u'/u inside and outside, 1/bohr
3s: nu = 1.65839, inside 0.10438, outside 0.10438
3p: nu = 2.14470, inside 0.38341, outside 0.38341
4s: nu = 2.65276, inside -0.19354, outside -0.19354
Predictions at rc = 3.0 bohr
3p = -0.10870 hartree = -2.958 eV
3p model minus reference = 0.00074 hartree (0.67 % of |reference|)
4s = -0.07105 hartree = -1.933 eV
4s model minus reference = -0.00095 hartree (-1.35 % of |reference|)
3s to 3p: model 1.989 eV, reference 1.969 eV
3s to 4s: model 3.014 eV, reference 3.039 eV
quantum defects: 3s 1.3416, 4s 1.3472, 3p 0.8553
4s from constant defect = -0.07075 hartree
probability inside rc, 3s = 0.2780
probability inside rc, 3p = 0.0726
probability inside rc, 4s = 0.0642
Dependence on rc (bohr; V0, C, 3p, 4s in hartree; k in 1/bohr)
rc 2.5: V0 0.61292, k 1.33534, C 0.20109, 3p -0.11031, 4s -0.07046
rc 3.0: V0 0.23323, k 1.18509, C -0.11977, 3p -0.10870, 4s -0.07105
rc 3.5: V0 0.09508, k 1.14097, C -0.22309, 3p -0.10724, 4s -0.07173
largest matching-grid difference = 3.2e-11 hartree
no test failed
```
